# How Transverse Momentum Changes Oxide Tunnelling at Fixed Normal Energy, part 2

An electron tunnels from a flat-band emitter through an oxide at $0<z<L$. The question is how its transmission $T$ depends on the conserved in-plane wave vector $\mathbf k$, with $k=|\mathbf k|$, at fixed normal energy $E_z$. Energies are measured from the emitter band edge, and $m_0$ is the free-electron mass. The emitter has in-plane mass $m_e$ and normal mass $m_n$; the oxide has mass $m_{ox}$ and band edge $U(z)$. The transverse energy is $E_t=\hbar^2k^2/2m_e$, and $E=E_z+E_t$. The decay constant $\kappa$ obeys

$$\kappa^2=\frac{2m_{ox}}{\hbar^2}(U-E)+k^2, \tag{3}$$

$$\boxed{\kappa^2=\frac{2m_{ox}}{\hbar^2}\left[U-E_z-\gamma E_t\right],\qquad \gamma=1-\frac{m_e}{m_{ox}}.} \tag{4}$$

Part (d) proved that, with equal in-plane masses in emitter and collector and $\kappa^2\ge0$ throughout, $T$ rises with $k$ if $m_{ox}>m_e$ and falls if $m_{ox}<m_e$. This covers a stack if all its layer masses lie on the same side of $m_e$.

Subscripts $L,R$ denote the entrance and exit faces. There $p_{L,R}$ are the electrode wave numbers along $z$ divided by the normal masses, and $q_{L,R}=m_{ox}p_{L,R}$. For a thick barrier with slowly varying $\kappa$, and $S=2\int_0^L\kappa\,dz$,

$$T\approx\frac{4q_L\kappa_L}{q_L^2+\kappa_L^2}\,\frac{4q_R\kappa_R}{q_R^2+\kappa_R^2}\,e^{-S}. \tag{9}$$

$$\frac{dS}{dE_t}=-\gamma\beta,\qquad \beta=\frac{2m_{ox}}{\hbar^2}\int_0^L\frac{dz}{\kappa}. \tag{10}$$

In a uniform field, $W=U-E_z-\gamma E_t$ falls linearly from $a$ at the entrance to $b$ at the exit, with slope $F$ in energy per length:

$$\beta=\frac{\sqrt{2m_{ox}}}{\hbar F}\int_b^a\frac{dW}{\sqrt W}=\frac{2\sqrt{2m_{ox}}}{\hbar F}\left(\sqrt a-\sqrt b\right), \tag{11}$$

$$S=\frac{2\sqrt{2m_{ox}}}{\hbar F}\int_b^a\sqrt W\,dW=\frac{4\sqrt{2m_{ox}}}{3\hbar F}\left(a^{3/2}-b^{3/2}\right). \tag{12}$$

Each interface factor in (9) adds to the slope of $\ln T$

$$\frac{d}{dE_t}\ln\frac{\kappa}{q^2+\kappa^2}=\left(1-\frac{2\kappa^2}{q^2+\kappa^2}\right)\frac{d\ln\kappa}{dE_t}=\frac{\gamma}{2W}\,\frac{\kappa^2-q^2}{\kappa^2+q^2}. \tag{13}$$

The "above barrier" line in the computed values refers to a separate rectangular barrier of height 0.4 eV and thickness $d=1.5$ nm, with $m_{ox}=0.5\,m_0$, $m_n=0.916\,m_0$ and $E_z=0.2$ eV. The oxide wave propagates there, with $\kappa=iK$ and phase $Kd$.

### (g) Evaluate the effect for electrons tunnelling from silicon through 1.5 nm of an SiO$_2$-like oxide.

**Solution.** Consider the twofold valleys of (100) silicon, with $m_e=0.19\,m_0$ and $m_n=0.916\,m_0$. Take rough typical oxide parameters: $m_{ox}=0.5\,m_0$ and a barrier of 3.1 eV. The oxide drop is 1.0 V, and the collector is an n$^+$ silicon gate with the same masses. Choose $E_z=0.2$ eV, and compare $E_t=0$ with $E_t=0.2$ eV.

The field is $1.0\ \mathrm V/1.5\ \mathrm{nm}=6.67$ MV/cm. The mass factor is $\gamma=1-0.19/0.5=0.62$, so the barrier is effectively reduced by $0.62\times0.2=0.124$ eV. At the entrance, $W$ changes from 2.9 to 2.776 eV. The decay constant therefore falls from 6.169 nm$^{-1}$ to

$$6.169\sqrt{\frac{2.776}{2.9}}=6.036\ \mathrm{nm^{-1}}.$$

For the slope at $E_t=0$, $a=2.9$ eV and $b=1.9$ eV. The constant in (11) follows from the entrance value, $\sqrt{2m_{ox}}/\hbar=6.169/\sqrt{2.9}=3.623$ nm$^{-1}$eV$^{-1/2}$. With $F=0.6667$ eV/nm,

$$\beta=\frac{2\times3.623\,(1.7029-1.3784)}{0.6667}=3.527\ \mathrm{eV^{-1}}.$$

The exponent thus contributes $\gamma\beta=0.62\times3.527=2.187$ eV$^{-1}$ to the slope of $\ln T$.

For the prefactor, the definitions of $q$ and $\kappa$ give $q^2/\kappa^2=(m_{ox}/m_n)(E_n/W)$, where $E_n$ is the normal energy in the adjoining electrode. It is 0.2 eV at the entrance and 1.2 eV at the exit, so the ratios are 0.038 and 0.345. Equation (13) gives

$$\frac{0.62}{5.8}\times0.927+\frac{0.62}{3.8}\times0.487=0.099+0.079=0.18\ \mathrm{eV^{-1}}.$$

The sum, 2.37 eV$^{-1}$, agrees with the slope of the directly integrated transmission, 2.366 eV$^{-1}$.

Over the full 0.2 eV, $S$ falls from 16.806 to 16.362, which multiplies the exponential by 1.558. The complete transmission rises from $6.56\times10^{-8}$ to $1.06\times10^{-7}$, a factor of 1.615. Equation (9) reproduces both transmissions to about 0.1%, relative to the directly integrated values. Agreement this close should not be expected in general: the corrections to the leading semiclassical form are of order $|\kappa'|/\kappa^2$, which is 2 to 4% here, and they happen to nearly cancel for these parameters.

The comparison at fixed total energy goes the other way. With $E=0.4$ eV, moving 0.2 eV from normal to transverse motion multiplies $T$ by 0.527.

In this parabolic model $\kappa$ first vanishes at the exit face, at $E_t=b/\gamma=1.9/0.62=3.06$ eV. The energies considered here are far below that.

### (h) How much does this raise the current from a filled subband?

**Solution.** Treat $E_z$ as the energy of one subband. Its electrons share the same normal motion and hence the same rate of attempts at the barrier. The current is then larger than it would be if all had $k=0$ by the factor

$$\frac{\langle T\rangle}{T(0)}=\frac{\int_0^\infty f(E_t)\,[T(E_t)/T(0)]\,dE_t}{\int_0^\infty f(E_t)\,dE_t},\qquad f=\frac1{e^{(E_t-\mu)/k_BT_{\mathrm e}}+1}.$$

The two-dimensional density of states is constant and cancels. Here $T_{\mathrm e}$ is the electron temperature and $\mu$ the Fermi level above the subband edge.

To fix $\mu$, let all the oxide field lines end on electrons of this subband. Gauss's law with relative permittivity 3.9 gives the sheet density $n=3.9\,\varepsilon_0\mathcal E/e=1.44\times10^{13}$ cm$^{-2}$, where $\mathcal E$ is the oxide field. Two valleys and two spins give a density of states $g=4m_e/(2\pi\hbar^2)=2m_e/(\pi\hbar^2)$. Integrating $gf$ over energy,

$$n=g\,k_BT_{\mathrm e}\ln\left(1+e^{\mu/k_BT_{\mathrm e}}\right).$$

At 300 K this yields $\mu=0.090$ eV and a mean transverse energy of 0.0564 eV.

To first order in $E_t$ the enhancement is $1+2.366\times0.0564=1.133$. The full average is 1.149. The excess is expected from the nearly exponential growth of $T$, which gives electrons above the mean more weight than a linear law does.

Transverse motion therefore adds about 15% to the current of this subband in the parabolic model. The two-band oxide dispersion of part (j) gives a smaller gain, because it more than halves the exponent's contribution to the slope. At 400 K, with density and barrier held fixed, the mean energy is 0.063 eV and the factor is 1.171.

### (i) What changes in a high-k stack whose two layers have masses on opposite sides of $m_e$?

**Solution.** The exponents of the layers add, $S=\sum_jS_j$, and (10) holds in each. Therefore

$$-\frac{dS}{dE_t}=\sum_j\gamma_j\beta_j,\qquad\gamma_j=1-\frac{m_e}{m_j}. \tag{14}$$

When the $\gamma_j$ differ in sign, the theorem of part (d) makes no prediction, since $\kappa^2$ falls in one layer and rises in the other.

Take 0.7 nm of SiO$_2$ next to the emitter, followed by 2.0 nm of HfO$_2$. The rough parameters are masses of 0.5 and $0.15\,m_0$, zero-bias barriers of 3.1 and 1.5 eV, and relative permittivities of 3.9 and 22. The total drop is 0.5 V. Continuity of the displacement makes each drop proportional to thickness over permittivity:

$$V_1=0.5\,\frac{0.7/3.9}{0.7/3.9+2.0/22}=0.332\ \mathrm V,\qquad V_2=0.168\ \mathrm V.$$

The mass factors are $\gamma_1=0.62$ and $\gamma_2=1-0.19/0.15=-0.27$. The HfO$_2$ factor is the smaller in magnitude, but that layer is thicker and its barrier lower. The two terms in (14) are $+0.951$ and $-1.127$ eV$^{-1}$, with sum $-0.175$ eV$^{-1}$.

The directly integrated transmission of the stack changes by a factor of 0.965 between $E_t=0$ and 0.2 eV, against 1.615 for the single oxide. The near cancellation belongs to these parameters. Since $\gamma_2$ depends on the assumed HfO$_2$ mass, the sign of so small a remainder should not be carried over to other stacks.

### (j) The oxide band is not parabolic deep in the gap. Which mass then decides the trend?

**Solution.** Suppose the oxide is isotropic, so that $\kappa^2-k^2$ is a function of $U-E$ alone. Define the local slope mass

$$m_s=-\frac{\hbar^2}{2}\frac{\partial(\kappa^2-k^2)}{\partial E}.$$

For a parabolic band, (3) gives $m_s=m_{ox}$. At fixed $E_z$, increasing $E_t$ raises $E$ by the same amount and $k^2$ by $2m_e/\hbar^2$ per unit energy, so

$$\left(\frac{\partial\kappa^2}{\partial E_t}\right)_{E_z}=-\frac{2}{\hbar^2}(m_s-m_e),\qquad -\frac{dS}{dE_t}=\frac{2}{\hbar^2}\int_0^L\frac{m_s-m_e}{\kappa}\,dz. \tag{15}$$

The slope mass replaces $m_{ox}$ in the criterion. A mass inferred from the size of $\kappa$ alone does not determine it.

A two-band dispersion with gap $G$ and edge mass $m_b$ illustrates the difference. With $x=U-E$,

$$\kappa^2-k^2=\frac{2m_b}{\hbar^2}\,x\left(1-\frac xG\right),\qquad m_s=m_b\left(1-\frac{2x}{G}\right).$$

The slope mass vanishes at midgap, where $\kappa$ at fixed $k$ has its maximum and does not respond to a small change of energy.

For the single oxide take $G=9$ eV, a rough value for SiO$_2$. Choose $m_b=0.684\,m_0$ so that $S$ at $k=0$ is the same as before. At the entrance $x=2.9$ eV, and

$$m_s=0.684\,(1-5.8/9)\,m_0=0.243\,m_0.$$

At the exit $x=1.9$ eV and $m_s=0.395\,m_0$. Both exceed $0.19\,m_0$, so the transmission exponent still favours larger $k$. The exponent slope, however, is 0.921 eV$^{-1}$ instead of 2.187 eV$^{-1}$. The exponential factor at $E_t=0.2$ eV is 1.230 instead of 1.558. The sign survives here, but the slope is less than half the parabolic one. The margin depends on the fitted edge mass: at $G=9$ eV the exponent slope is 0.37 eV$^{-1}$ for $m_b=0.5\,m_0$ and 0.06 eV$^{-1}$ for $m_b=0.42\,m_0$.

### (k) Compare the model with a real gate stack.

**Solution.** A 1.5 nm SiO$_2$ gate oxide is in the direct-tunnelling range of real transistors, and thinner oxide interlayers occur under HfO$_2$. The sheet density of $1.44\times10^{13}$ cm$^{-2}$ belongs to strong inversion. The field of 6.67 MV/cm is high, though below the rough 10 MV/cm scale for breakdown of good SiO$_2$. Real interfaces and amorphous oxides break the assumption of conserved $\mathbf k$, which can weaken the link between initial transverse momentum and decay. Traps open further paths. Neither effect is sized here. The transmitted electron also has a normal energy of 1.2 eV in the collector, too high for the parabolic silicon masses to be reliable; in the model this enters only through $p_R$. For the same twofold electrons, the oxide dispersion of part (j) is the largest sized correction to the dependence on $E_t$. The magnitude of $T$ itself is changed strongly by the image force, as shown below.

Other omissions can be judged by the ratio $T(E_t=0.2\ \mathrm{eV})/T(0)$, which is 1.615 in the basic model. Each change below is made separately.

- **Image force.** The lowering midway between ideal metal plates is 0.317 eV for a relative optical permittivity of 2.1. Applied as a uniform shift, it multiplies $T(0)$ by 3.50 and makes the ratio 1.676. The lowering is smallest midway and grows towards the plates, so the uniform shift understates the ideal-metal effect on both $T(0)$ and the ratio, for $T(0)$ possibly by a large factor. Silicon is also not an ideal metal.
- **Silicon non-parabolicity.** A rough coefficient of 0.5 eV$^{-1}$ in the in-plane dispersion reduces the exponent-only ratio from 1.558 to 1.516. If the same coefficient acts on the total energy, through $E(1+0.5E)$ with $E=E_z+E_t$ in eV and $k_z$ held fixed, the ratio is 1.435.
- **Confinement.** A triangular well with the full silicon surface field puts the lowest subband at 0.297 eV. Using that as $E_z$ multiplies $T(0)$ by 1.77 and gives a ratio of 1.629. The emitter is still treated as flat-band.
- **Metal collector.** With the free-electron mass and a band edge 5 eV deeper, the collector's normal energy depends on $k$. The ratio becomes 1.573. Most of the change from 1.615 comes from the larger $q_R$, which now exceeds $\kappa_R$ and makes the exit-face term (13) negative: with $p_R$ held at its $k=0$ value the ratio is already 1.578.
- **Other valleys.** Along the heavy in-plane axis of the fourfold valleys, $m_e=0.916\,m_0$ exceeds the oxide mass. With normal mass $0.19\,m_0$ the ratio is 0.555 if $k$ is counted from the valley centre and the centre's own in-plane wave vector $k_0$ is left out. This illustrates the mass criterion but does not describe the real fourfold valleys. For conserved wave vector and an oxide band centred at zero, $k^2$ in (3) becomes $(k_0+k)^2$. Since $k_0$ is large, the term $2k_0k$ dominates the change, and $\kappa$ rises for one sign of $k$ and falls for the other.

The last case shows that "the electrode mass" must be specified by valley and direction, and that the simple comparison of $m_{ox}$ with $m_e$ holds in every in-plane direction only for valleys centred at zero in-plane wave vector. For an off-centre valley it still gives the sign when $\mathbf k$ is perpendicular to the valley's own in-plane wave vector, because the cross term then vanishes. The numerical output lists the values used in these comparisons.

## Computed values

```
rectangular barrier, worst relative error: 1.0e-10
flux formula, worst relative error: 7.3e-12
random barriers with the predicted trend: 16
equal masses, T ratio minus 1: -1.7e-15
above barrier, T at phase pi and 1.5 pi: 1.000, 0.443
EXAMPLE: single oxide
silicon masses in-plane, normal: 0.19, 0.916 m0
oxide mass: 0.5 m0; thickness: 1.5 nm
barrier: 3.1 eV; oxide drop: 1.0 V
normal energy: 0.2 eV; transverse energy: 0.2 eV
oxide field: 6.67 MV/cm
gamma: 0.620; barrier reduction: 0.124 eV
entrance kappa at Et=0 and Et=0.2 eV: 6.169, 6.036 1/nm
action S at Et=0 and Et=0.2 eV: 16.806, 16.362
beta: 3.527 1/eV; gamma*beta: 2.187 1/eV
full slope d lnT/dEt at Et=0: 2.366 1/eV
T at Et=0 and Et=0.2 eV: 6.564e-08, 1.060e-07
WKB with prefactor, same Et: 6.567e-08, 1.061e-07
T ratio, full: 1.615; exponent only: 1.558
T ratio at fixed total energy 0.4 eV: 0.527
Et where kappa vanishes at exit: 3.06 eV
sheet density from field: 1.437e+13 1/cm2
300 K: Fermi level above subband 0.0897 eV, mean Et 0.0564 eV
300 K: average T / T(k=0): 1.149
300 K: first-order estimate: 1.133
EXAMPLE: SiO2/HfO2 stack
thicknesses: 0.7, 2.0 nm; masses: 0.5, 0.15 m0
zero-bias barriers: 3.1, 1.5 eV; permittivities 3.9, 22
drops: 0.332, 0.168 V
exponent slopes by layer: 0.951, -1.127 1/eV
sum of exponent slopes: -0.175 1/eV
T at Et=0: 1.293e-07; T ratio at Et=0.2 eV: 0.965
NEGLECTED EFFECTS (single oxide, ratio T(0.2 eV)/T(0))
two-band oxide, gap 9.0 eV: edge mass 0.684 m0
two-band slope mass, entrance and exit: 0.243, 0.395 m0
two-band exponent slope: 0.921 1/eV; exponent-only ratio: 1.230
image lowering (optical permittivity 2.1): 0.317 eV
image: T(0) multiplied by 3.50; ratio: 1.676
silicon non-parabolicity 0.5 1/eV, exponent-only ratio: 1.516
heavy in-plane axis 0.916 m0, ratio: 0.555
metal collector, free mass, 5 eV deeper band, ratio: 1.573
triangular-well subband energy: 0.297 eV
at that energy: T(0) multiplied by 1.77; ratio: 1.629
400 K: mean Et 0.0633 eV; average T / T(k=0): 1.171
```
